# A sign-preserving backward-Euler solver for linear Becker-Döring nucleation

## Result

Let $f_n(t)$ be the density of clusters of $n$ monomers, $1\le n\le M$. The monomer density is held at $f_1=N_1$, and a cluster that reaches size $M$ is removed, so $f_M=0$. With attachment rates $\beta_n>0$ and detachment rates $\alpha_n>0$, the linear Becker-Döring equations are

$$\dot f_n=J_{n-1}-J_n,\qquad J_n=\beta_nf_n-\alpha_{n+1}f_{n+1},\qquad 2\le n\le M-1. \tag{1}$$

Backward Euler keeps nonnegative populations nonnegative for every step $h>0$. If the total time of the steps diverges, the outgoing flux $J_{\rm out}=\beta_{M-1}f_{M-1}$ tends to

$$J_s=\left[\sum_{n=1}^{M-1}\frac1{\beta_nC_n}\right]^{-1},\qquad C_1=N_1,\quad C_{n+1}=C_n\frac{\beta_n}{\alpha_{n+1}}. \tag{2}$$

The links act as resistances $1/(\beta_nC_n)$ in series. The limit is reached in time and does not depend on $h$; the transient does, at first order. $J_s$ describes passage over the nucleation barrier only if $M$ lies well beyond the critical size.

## The scheme and its sign

Collect sizes $2,\dots,M-1$ in a vector $f$ and write (1) as $\dot f=Af+b$, where $b$ has the single entry $\beta_1N_1$ at size 2. Backward Euler solves $(I-hA)f^{k+1}=f^k+hb$. Row $n$ reads

$$-h\beta_{n-1}f_{n-1}+(1+h\alpha_n+h\beta_n)f_n-h\alpha_{n+1}f_{n+1}=r_n. \tag{3}$$

Here $r_n=f_n^k$, except that $r_2=f_2^k+h\beta_1N_1$ and row 2 has no first term. Suppose row $n-1$ has been reduced to $p_{n-1}f_{n-1}-h\alpha_nf_n=y_{n-1}$. Solving for $f_{n-1}$ and inserting it in (3) gives

$$p_n=1+h\alpha_n+h\beta_n-\frac{h\beta_{n-1}\,h\alpha_n}{p_{n-1}},\qquad y_n=r_n+\frac{h\beta_{n-1}y_{n-1}}{p_{n-1}}.$$

The subtraction in $p_n$ can be removed. Define $s_n=p_n-h\beta_n$. Then

$$s_n=1+h\alpha_n\,\frac{p_{n-1}-h\beta_{n-1}}{p_{n-1}}=1+h\alpha_n\frac{s_{n-1}}{p_{n-1}},\qquad p_n=s_n+h\beta_n, \tag{4}$$

starting from $s_2=1+h\alpha_2$. Every $s_n$ and $p_n$ is positive, every $y_n$ is nonnegative, and so is each back-substituted value

$$f_n=\frac{y_n+h\alpha_{n+1}f_{n+1}}{p_n}. \tag{5}$$

This proves nonnegativity. Since it holds for any nonnegative right-hand side, $(I-hA)^{-1}$ has no negative entry.

Apart from the source, a step cannot raise the total population either. A column of $A$ sums to zero in the interior, because what leaves one size enters a neighbour. The sums are $-\alpha_2$ at size 2 and $-\beta_{M-1}$ at size $M-1$, where clusters leave the unknown range (for $M\ge4$). The columns of $I-hA$ therefore sum to at least 1. Multiplying $\mathbf 1^T(I-hA)\ge\mathbf 1^T$ from the right by the nonnegative inverse gives $\mathbf 1^T(I-hA)^{-1}\le\mathbf 1^T$, which is stability in the 1-norm for every $h$.

## Pseudocode and cost

```
step(f, beta, alpha, h):     # f[1]=N1, f[M]=0
  s    = 1 + h*alpha[2]
  p[2] = s + h*beta[2]
  y[2] = f[2] + h*beta[1]*f[1]
  for n = 3 .. M-1:
    s    = 1 + h*alpha[n]*s/p[n-1]
    p[n] = s + h*beta[n]
    y[n] = f[n] + h*beta[n-1]*y[n-1]/p[n-1]
  g[1] = f[1];  g[M] = 0
  for n = M-1 down to 2:
    g[n] = (y[n] + h*alpha[n+1]*g[n+1])/p[n]
  return g
```

Time and storage are linear in $M$, with three divisions per interior size. At constant $h$ the pivots can be kept between steps.

The loops only add, multiply and divide nonnegative numbers, so rounding cannot produce a negative value. Underflow gives zero; overflow must be excluded by sensible units.

## The steady flux

The definition of $C_n$ in (2) says $\alpha_{n+1}C_{n+1}=\beta_nC_n$. On a chain this is always possible, since there are no loops on which it could conflict. It turns the link flux into

$$J_n=\beta_nC_n\left(\frac{f_n}{C_n}-\frac{f_{n+1}}{C_{n+1}}\right). \tag{6}$$

In the steady state all $J_n$ equal one value $J$. Dividing by $\beta_nC_n$ and summing over all links, the right side telescopes to $f_1/C_1-f_M/C_M=1$, which gives (2). Summing from link $n$ upward instead gives the populations:

$$f_n^s=C_nQ_n,\qquad Q_n=J_s\sum_{j=n}^{M-1}\frac1{\beta_jC_j},\qquad P_n=1-Q_n=J_s\sum_{j=1}^{n-1}\frac1{\beta_jC_j}. \tag{7}$$

$P_n$ is the probability that a cluster of size $n$ reaches $M$ before it dissolves to a monomer. Such a probability has $P_1=0$, $P_M=1$ and obeys $\beta_n(P_{n+1}-P_n)=\alpha_n(P_n-P_{n-1})$. With (7) the left side is $J_s/C_n$, and the right side is $\alpha_nJ_s/(\beta_{n-1}C_{n-1})=J_s/C_n$ as well.

## Convergence in time

The error $e^k=f^k-f^s$ obeys $(I-hA)e^{k+1}=e^k$, because $Af^s+b=0$. Let $D$ be the diagonal matrix of the $C_n$. The matrix $S=D^{-1/2}AD^{1/2}$ has equal off-diagonal entries $\sqrt{\beta_n\alpha_{n+1}}$ on both sides, so it is symmetric. Put $\varphi_n=e_n/C_n$ with $\varphi_1=\varphi_M=0$, and let $J_n$ now be the link flux of $e$. For $x=D^{-1/2}e$, shifting the index in the first term of the sum gives

$$x^TSx=\sum_{n=2}^{M-1}\varphi_n(J_{n-1}-J_n)=\sum_{n=1}^{M-1}J_n(\varphi_{n+1}-\varphi_n)=-\sum_{n=1}^{M-1}\beta_nC_n(\varphi_n-\varphi_{n+1})^2.$$

This vanishes only if all $\varphi_n$ are equal, hence zero. So $-S$ has a smallest eigenvalue $\lambda_1>0$, and the norm $(\sum e_n^2/C_n)^{1/2}$ shrinks in each step at least by the factor $1/(1+h\lambda_1)$. For varying steps,

$$\prod_k\frac1{1+h_k\lambda_1}\le\frac1{1+\lambda_1\sum_kh_k}\to0 .$$

In the limit $h\to\infty$ a single step already gives $f^s$, so the same routine serves as a steady-state solver. It should then start without clusters: large clusters left in the initial state can swamp the tiny steady populations unless $h$ is enormous.

From an empty start the approach is monotone. Let $g^k=Af^k+b$. The scheme says $f^{k+1}-f^k=hg^{k+1}$; applying $A$ gives $g^{k+1}-g^k=hAg^{k+1}$, or $g^{k+1}=(I-hA)^{-1}g^k$. Since $g^0=b\ge0$, every $g^k\ge0$. Populations never fall, and $J_{\rm out}$ rises to $J_s$ from below.

## The time lag is preserved

Multiply the scheme by the escape probabilities $P_n$. By the balance for $P_n$, the entries of $A^TP$ vanish except the last. There the term with $P_M=1$ is missing from the matrix, which leaves $-\beta_{M-1}$. The source gives $P_2\beta_1N_1=J_s$, by (7). Hence

$$\sum_nP_n(f_n^{k+1}-f_n^k)=h\,(J_s-J_{\rm out}^{k+1}). \tag{8}$$

Summing over all steps from an empty start,

$$t_{\rm lag}=\sum_kh_k\left(1-\frac{J_{\rm out}^{k+1}}{J_s}\right)=\frac1{J_s}\sum_{n=2}^{M-1}C_nP_nQ_n . \tag{9}$$

At late times the number of emitted clusters per volume is $J_s(t-t_{\rm lag})$. The differential equation gives the same lag, with an integral in place of the sum. In exact arithmetic the time step therefore does not change the late-time count, however coarse the steps.

## What a finite step does to the transient

For an eigenvalue $-\lambda$ of $A$, $k$ equal steps multiply the error by

$$\frac1{(1+h\lambda)^k}=\int_0^\infty\frac{t^{k-1}e^{-t/h}}{h^k\,\Gamma(k)}\,e^{-\lambda t}\,dt .$$

Since $A$ is similar to a symmetric matrix, this holds for the whole evolution. The computed flux is the true flux averaged over a gamma-distributed time with mean $T=kh$ and variance $kh^2=hT$. Expanding the true flux $J$ about $T$ gives

$$J^k_{\rm out}=J(T)+\tfrac12hT\,J''(T)+O(h^2).$$

For small $h$ the numerical curve is therefore too high where the true curve bends upward and too low where it bends downward.

## Worked example: crystallization of an amorphous film

Consider an amorphous In$_2$O$_3$ film of thickness $d=100$ nm at 500 K, where $k_BT=0.04309$ eV. The monomer is a formula unit. Taking a cubic cell with an edge of 1.01 nm and 16 units as model input gives $v=0.0644$ nm$^3$ and $N_1=1/v=15.53$ nm$^{-3}$. The capillary work of forming a cluster, set to zero at the monomer, is

$$W_n=-(n-1)\Delta\mu+\theta(n^{2/3}-1),\qquad \theta=\sigma a_1,\quad a_1=(36\pi)^{1/3}v^{2/3}.$$

The rough inputs are $\Delta\mu=0.15$ eV and $\sigma=0.13$ J/m$^2$, so $\theta=0.630$ eV. The rates are

$$\beta_n=4n^{2/3}k_0,\qquad k_0=\frac{k_BT}{h_P}e^{-E_a/k_BT},\qquad \alpha_{n+1}=\beta_ne^{(W_{n+1}-W_n)/k_BT},$$

where $h_P$ is Planck's constant. With $E_a=1.3$ eV, $k_0=0.821$ s$^{-1}$. Then $C_n=N_1e^{-W_n/k_BT}$.

Setting $dW/dn=0$ gives $n^*=(2\theta/3\Delta\mu)^3=22.0$, with $W^*=1.169$ eV $=27.1\,k_BT$. For $M=120$ the series sum gives

$$J_s=0.060\ \mu{\rm m}^{-3}{\rm s}^{-1}=6.0\times10^{10}\ {\rm cm}^{-3}{\rm s}^{-1}.$$

A high, broad barrier allows a closed form. Near the top $W\approx W^*-\tfrac12\kappa(n-n^*)^2$, with $\kappa=\tfrac29\theta n^{*-4/3}$. Replacing the sum in (2) by a Gaussian integral gives

$$J_s\approx Z\beta_{n^*}N_1e^{-W^*/k_BT},\qquad Z=\sqrt{\kappa/(2\pi k_BT)}=0.092 .$$

With $\beta_{n^*}=4(0.821)(22.0)^{2/3}=25.8$ s$^{-1}$ this is 0.4% above the series value.

The choice of $M$ matters near the barrier. The flux for $M=20$, 30, 40 and 60, relative to $J_s$ at $M=120$, is 3.41, 1.05, 1.0002 and 1.0000. A boundary below $n^*$ omits the largest resistances and overstates the flux.

The slowest rate is $\lambda_1=1.32$ s$^{-1}$. At $h=0.5$ s the late deficit of the flux is multiplied by 0.6023 per step, equal to $1/(1+0.5\lambda_1)$ to the digits shown. Formula (9) gives $t_{\rm lag}=4.515$ s. A run of 300 irregular steps between 0.01 and 10 s gives the same value. This lag refers to arrival at $M=120$ and includes growth beyond the critical size.

For the true transient, use $e^{At}=e^{-qt}\sum_k\frac{(qt)^k}{k!}(I+A/q)^k$, with $q$ the largest $\alpha_n+\beta_n$, so that all terms are nonnegative. The source enters through the recursion $w_{k+1}=(I+A/q)w_k+b/q$ from $w_0=0$: the average of the $w_k$ with the Poisson weights $e^{-qt}(qt)^k/k!$ solves $\dot f=Af+b$ from an empty start. The ratio $J_{\rm out}/J_s$ is:

| $t$ (s) | true | $h=0.1$ s | $h=1$ s |
|---|---|---|---|
| 2 | 0.000 | 0.002 | 0.077 |
| 4 | 0.335 | 0.347 | 0.365 |
| 6 | 0.920 | 0.884 | 0.696 |
| 8 | 0.994 | 0.989 | 0.893 |
| 12 | 1.000 | 1.000 | 0.993 |

With $h=1$ s the averaging time at $t=6$ s has a standard deviation of $\sqrt6=2.4$ s, enough to smear the rise. At the step times the late deficit outweighs the early excess: the sum $\sum_k h\,[J^k_{\rm out}-J(t_k)]/J_s$ is close to $-h/2$ (for $h=1$ s, $+0.30$ s early and $-0.80$ s late), which is also the integral of $\tfrac12hT\,J''(T)/J_s$ over $T$. The lag is still exact because (9) weights each step with the flux at its end: applied to the true curve, that rule would shorten the lag by about $h/2$, and the net deficit makes up for it. Halving $h$ from 0.025 to 0.0125 s lowers the largest error up to 12 s from 0.0177 to 0.0093 of $J_s$, a factor of 1.9, as expected at first order.

## Failure modes

**Other time steppers.** Explicit Euler has diagonal entries $1-h(\alpha_n+\beta_n)$, so it preserves the sign for all data only if $h\le1/q$. Here $q=551$ s$^{-1}$ and the limit is 1.8 ms: 12 s then needs about 6600 steps.

With $X=hA/2$, Crank-Nicolson applies $(I-X)^{-1}(I+X)=2(I-X)^{-1}-I$, which has a negative diagonal entry wherever that of $(I-X)^{-1}$ is below $\tfrac12$. Take a pulse of clusters at size 60, no source, and one step of 1 s. The lowest population, relative to the pulse, is $-0.89$ for Crank-Nicolson and $-68$ for explicit Euler. Backward Euler gives no negative value.

**Reading the flux at the wrong end.** After six steps of $10^6$ s, $\beta_{M-1}f_{M-1}$ agrees with $J_s$ to a relative $10^{-15}$ or so, the level of rounding (the printed $2\times10^{-16}$ is measured against a series sum that is itself rounded). Evaluating $J_n$ on the first five links gives errors up to $3\times10^{-5}$. At the first link the two opposing terms are each about $\beta_1N_1=51$ nm$^{-3}$s$^{-1}$, while their difference is $6\times10^{-11}$ in the same unit. A relative rounding of $10^{-16}$ in the terms thus becomes about $10^{-4}$ in the flux.

**Computing $Q_n$ as $1-P_n$.** Beyond the barrier $P_n$ rounds to nearly 1, and the large $C_n$ magnifies the lost digits. Sum $Q_n$ directly, as in (7).

**Leaving the linear model.** If monomers are consumed, $N_1$ and the rates change with time. The sign proof still covers each step with frozen nonnegative $N_1$ and rates, but (2) and (9) no longer describe the long run. Cluster-cluster coalescence destroys the tridiagonal form.

## How far the example can be trusted

In the steady state, clusters between 2 and $M-1$ hold 1.3% as many formula units as there are monomers, so early depletion is small. Later, large crystals consume the film. For large $n$ the net attachment rate is $4k_0n^{2/3}(1-e^{-\Delta\mu/k_BT})$. Multiplying by $v$ and dividing by the surface $a_1n^{2/3}$ gives the growth speed

$$u=\frac{4vk_0}{a_1}\left(1-e^{-\Delta\mu/k_BT}\right)=0.26\ {\rm nm/s}.$$

Treat crystals as discs spanning the film. Those born at $t'$ cover $\pi u^2(t-t')^2$ each, so the covered fraction, overlaps counted repeatedly, is $\pi J_sdu^2t^3/3$. For these inputs it reaches 1 at about 1300 s, far beyond the lag. By then $ut\approx350$ nm exceeds the thickness, as the disc picture requires.

The absolute flux is much less certain than the solver:

- Raising $\sigma$ by 10% multiplies $J_s$ by $1.4\times10^{-5}$; lowering it by 10% multiplies it by $7\times10^3$. With $\Delta\mu$ and $\sigma$ held fixed, a temperature 5 K higher gives a factor of 1.8; a driving force that falls on heating makes this factor smaller.
- Without the shift that makes $W_1=0$, clusters cost $\theta-\Delta\mu=0.48$ eV more, and the flux is multiplied by $e^{-(\theta-\Delta\mu)/k_BT}\approx1.4\times10^{-5}$.
- Misfit strain lowers the driving force. For a sphere of linear misfit $\varepsilon$ in a matrix of equal stiffness, let a fraction $a$ of the misfit displace the matrix. The energy per sphere volume is $\tfrac92K(1-a)^2\varepsilon^2+6Ga^2\varepsilon^2$, with $K$ and $G$ the bulk and shear moduli. Its minimum over $a$ is $2G\varepsilon^2(1+\nu)/(1-\nu)$, with $\nu$ Poisson's ratio. Rough values $G=55$ GPa, $\nu=0.3$, $\varepsilon=0.01$ give 0.008 eV per unit and a flux factor of 0.013.
- A film face can host cap-shaped nuclei. At contact angle $\phi$, cap volume and net interface energy are both $F=(2+\cos\phi)(1-\cos\phi)^2/4$ times those of the full sphere of equal radius. At fixed volume $\theta$ becomes $F^{1/3}\theta$. With one monomer layer as sites and unchanged attachment rates, one face at $90^\circ$ produces $3.6\times10^4$ times as many nuclei as the bulk. The two are equal near $119^\circ$. Both numbers set $W_1=0$ separately for cap and sphere, each with its own $\theta$; without that shift the ratio at $90^\circ$ is $7\times10^5$ and the equal angle is $121^\circ$.

The values of $\Delta\mu$, $\sigma$ and $E_a$ used here are rough assumptions, not measurements. Nucleation in the bulk alone is a further assumption that a real film can break: a well-wetted face would raise the number of nuclei by orders of magnitude, and the estimate of 1300 s would not apply. The critical nucleus of 22 units is also little larger than one 16-unit crystal cell, so a sharp interface with a size-independent $\sigma$ is a crude description. Since a 10% change in $\sigma$ alone shifts the flux by four to five orders of magnitude, its absolute value only illustrates the method and is not a prediction. The sign, convergence and lag results hold for any positive rates put in place of these.

The full set of values is in the numerical output below.

## Values computed for the example and the checks

```
temperature 500 K; thermal energy 0.04309 eV
cell edge 1.01 nm; formula-unit volume 0.06439 nm^3
monomer density N1 15.529 nm^-3
driving force 0.15 eV; interface energy 0.13 J/m^2
surface coefficient theta 0.6304 eV
attachment barrier 1.3 eV; site rate 0.8211 s^-1
largest size M 120; film thickness 100 nm
critical size 21.99; barrier 1.1691 eV
barrier / thermal energy 27.13
Zeldovich factor 0.0916
series flux J_s 6.00926e-02 um^-3 s^-1
series flux J_s 6.00926e+10 cm^-3 s^-1
saddle-point flux / J_s 1.0037
series flux with M=20 / J_s 3.405837
series flux with M=30 / J_s 1.051525
series flux with M=40 / J_s 1.000204
series flux with M=60 / J_s 1.000000
time lag at M: formula 4.51496 s; irregular steps 4.51496 s
time lag from exact curve 4.51496 s
slowest decay rate 1.3208 s^-1
shrink per 0.5 s step: measured 0.60227
shrink per 0.5 s step: 1/(1+h*rate) 0.60227
fastest total rate 550.9 s^-1; explicit sign limit 1.815 ms
t (s): J/J_s exact, h=0.1 s, h=1 s
  2: 0.00000 0.00218 0.07742
  4: 0.33518 0.34719 0.36522
  6: 0.92007 0.88391 0.69586
  8: 0.99402 0.98883 0.89290
 12: 0.99997 0.99992 0.99287
max error of J/J_s, h=0.025 s 1.766e-02; h=0.0125 s 9.300e-03
one-step relative error against 60 digits 4.0e-16
relative flux error, last link 2.2e-16
relative flux error, worst of first 5 links 3.3e-05
pulse at size 60, h=1.0 s, minimum / pulse height:
  Crank-Nicolson -0.889; explicit -67.96
  backward Euler 0.0e+00
growth speed 0.2638 nm/s
film consumption time 1317 s
dimers / monomers 0.00602
formula units in clusters / monomers 0.01251
flux factors from neglected effects or input errors:
  interface energy +10% 1.42e-05
  interface energy -10% 7.03e+03
  temperature +5 K 1.772
  work not zeroed at monomer 1.44e-05
  strain inputs: 55.0 GPa, ratio 0.3, misfit 0.01
  strain energy 0.00821 eV per formula unit; factor 0.013
face / bulk nuclei at 90 deg contact angle 3.58e+04
contact angle for equal face and bulk nuclei 118.7 deg
```
